# Real poles of the von der Linden–Horsch plasmon-pole model: a numerical check

```python
# von der Linden-Horsch plasmon-pole model, Hartree atomic units.
# Q=q+G, e_G=Q/|Q|, eps = 1 - v^(1/2) chi0 v^(1/2) (RPA, symmetrized), eps(0)=U lam U^+.
# Model: eps^-1(w) = 1 + sum_i U_i z_i/(w^2-w_i^2) U_i^+, z_i = U_i^+ M U_i,
# M_GG' = 4 pi e_G.e_G' n(G-G'), w_i^2 = z_i/(1-1/lam_i).
# Claim: z_i>0, lam_i>1, so w_i is real and >= lowest excitation, for any symmetry.
# Model insulators: H = p^2/2 + V + (pA+Ap)/2, two electrons per simple cubic cell.
# B = scaled transition vectors, D = transition energies, sig = +1/-1 (anti)resonant,
# so that eps(w) = 1 - B (w sig - D)^-1 B^+. Wave vectors are integers in units of b/12.
import numpy as np
from scipy.linalg import eigh, eigvalsh, cholesky, solve_triangular
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import physical_constants
EV = physical_constants['Hartree energy in eV'][0]
a0 = 8.0; b = 2*np.pi/a0; vol = a0**3; KEY = np.array([10**6, 10**3, 1])
mesh = np.array([(x, y, z) for x in (-4, 0, 4) for y in (-3, 3) for z in (-3, 3)])
q12 = np.array([4, 0, 0]); Nk = len(mesh); r = np.arange(-6, 7)
allg = np.array(np.meshgrid(r, r, r, indexing='ij')).reshape(3, -1).T
def basis(k, R):
    K = k + 12*allg
    return K[(K**2).sum(1) <= 144*R*R]
Q12 = basis(q12, 1.8); NG = len(Q12); Q = Q12*b/12; Qn = np.linalg.norm(Q, axis=1)
ehat = Q/Qn[:, None]; vh = np.sqrt(4*np.pi)/Qn; qk = Q12 @ KEY; I = np.eye(NG)
Vc = {(1,0,0): -.09, (0,1,0): -.09, (0,0,1): -.09}
Vc.update({g: -.02 for g in [(1,1,0),(1,-1,0),(0,1,1),(0,1,-1),(1,0,1),(1,0,-1)]})
V1 = {(1,0,0): -.08, (0,1,0): -.09, (0,0,1): -.10, (1,1,0): .03j, (0,1,1): .02j, (1,0,1): .02+.02j}
A1 = {(0,1,0): (.05,0,0), (0,0,1): (0,.05j,0), (1,0,0): (0,0,.04+.03j)}
def local(K, comps):
    k = K @ KEY; d = k[:, None]-k[None, :]; H = np.zeros(d.shape, complex)
    for key, amp in comps:
        H[d == key] += amp; H[d == -key] += np.conj(amp)
    return H
def ham(K, V, A):
    H = local(K, [(12*int(np.dot(g, KEY)), v) for g, v in V.items()])
    P = K*b/12; H += np.diag((P**2).sum(1)/2); k = K @ KEY; d = k[:, None]-k[None, :]
    for g, vec in A.items():
        key = 12*int(np.dot(g, KEY)); vec = np.array(vec, complex)
        for s, w in ((key, vec), (-key, vec.conj())):
            i, j = np.nonzero(d == s); H[i, j] += (P[i]+P[j]) @ w/2
    return H
def look(c, keys, target):
    o = np.argsort(keys); ks = keys[o]; p = np.clip(np.searchsorted(ks, target), 0, len(ks)-1)
    return np.where(ks[p] == target, c[o][p], 0)
def solve(V, A, R):
    Ks = [basis(k, R) for k in mesh]; sol = [eigh(ham(K, V, A)) for K in Ks]
    Bs, Ds, sg, bd = [], [], [], []; sc = vh[:, None]*np.sqrt(2/(Nk*vol))
    du, inv = np.unique((qk[:, None]-qk[None, :]).ravel(), return_inverse=True)
    rho = np.zeros(len(du), complex); nr = np.zeros((24,)*3); s = {}
    for i, k in enumerate(mesh):
        j = int(np.where(((mesh-k-q12) % 12 == 0).all(1))[0][0])
        (e1, C1), (e2, C2) = sol[i], sol[j]; k1, k2 = Ks[i] @ KEY, Ks[j] @ KEY
        res = sc*(look(C1[:, 0], k1, k2[None, :]-qk[:, None]).conj() @ C2)
        ant = sc*(look(C2[:, 0], k2, k1[None, :]+qk[:, None]) @ C1.conj())
        Bs += [res[:, 1:], ant[:, 1:]]; Ds += [e2[1:]-e1[0], e1[1:]-e2[0]]
        sg += [np.ones(len(e2)-1), -np.ones(len(e1)-1)]
        bd += [np.arange(1, len(e2)), np.arange(1, len(e1))]
        if tuple(k) == (0, 3, 3): s['t'], s['em'], s['en'] = ant/np.sqrt(2), e1, e2[0]
        rho += 2/(Nk*vol)*(look(C1[:, 0], k1, k1[None, :]+du[:, None]) @ C1[:, 0].conj())
        u = np.zeros((24,)*3, complex); u[tuple((((Ks[i]-k)//12) % 24).T)] = C1[:, 0]
        nr += 2/(Nk*vol)*abs(np.fft.ifftn(u)*24**3)**2
    s.update(B=np.hstack(Bs), D=np.hstack(Ds), sig=np.hstack(sg), band=np.hstack(bd), nr=nr,
             M=4*np.pi*(ehat @ ehat.T)*rho[inv].reshape(NG, NG), Ks=Ks,
             vbm=max(e[0] for e, _ in sol), cbm=min(e[1] for e, _ in sol))
    assert s['cbm']-s['vbm'] > 0.02
    return s
def eps(s, w, nb=10**6):
    m = s['band'] <= nb; B = s['B'][:, m]
    return I - (B/(w*s['sig'][m]-s['D'][m])) @ B.conj().T
def modes(e0):
    lam, U = eigh(e0); return lam[::-1], U[:, ::-1]
dg = lambda U, X: np.einsum('gi,gh,hi->i', U.conj(), X, U)
wp2 = 4*np.pi*2/vol
print(f"a={a0} bohr, N_k={Nk}, q=(1/3,0,0)2pi/a, |q|={4*b/12:.5f} 1/bohr, N_G={NG} (|Q|<=1.8 b)")
print("V cubic (Ha):", Vc); print("V P1 (Ha):", V1); print("A noTR (a.u.):", A1)
print(f"wp^2={wp2:.6f} Ha^2, wp={wp2**.5:.5f} Ha = {wp2**.5*EV:.3f} eV; cutoff |k+g|<=4.5 b")
S = {}
for name, V, A in (('cubic', Vc, {}), ('P1', V1, {}), ('noTR', V1, A1)):
    s = S[name] = solve(V, A, 4.5); B, D, sig, M = s['B'], s['D'], s['sig'], s['M']
    lam, U = modes(eps(s, 0.)); z = dg(U, M).real
    s['Msp'] = (B*D) @ B.conj().T
    s['ferr'] = abs(s['Msp']-M).max()/wp2; comm = abs((B*sig) @ B.conj().T).max()
    assert s['ferr'] < 1e-3 and comm < 1e-4      # limited by the plane-wave cutoff
    zr = np.zeros(NG); idx = tuple((((Q12-q12)//12) % 24).T)
    for i in range(NG):                           # real-space integral of n|F|^2
        for c in range(3):
            F = np.zeros((24,)*3, complex); F[idx] = U[:, i]*ehat[:, c]
            zr[i] += 4*np.pi*np.mean(s['nr']*abs(np.fft.ifftn(F)*24**3)**2)
    assert np.allclose(zr, z, rtol=1e-9, atol=0) and abs(z.sum()/(NG*wp2)-1) < 1e-10
    assert z.min() > 0 and lam.min() > 1+1e-6
    w = np.sqrt(z/(1-1/lam)); assert w.min() >= D.min()
    nu = 300.; tail = nu**2*dg(U, I-np.linalg.inv(eps(s, 1j*nu))).real
    assert abs(tail-z).max() < 2e-3*wp2           # cutoff error plus 1/nu^2 correction
    St = I-np.linalg.inv(eps(s, 0.)); ef = np.sqrt(eigvalsh(M, (St+St.conj().T)/2))
    assert ef[0] <= w.min() and w.max() <= ef[-1]
    ok = (abs(St) > 1e-5) & (abs(M) > 1e-5*wp2); hl = M[ok]/St[ok]
    s['ph'] = abs(hl.imag/abs(hl)).max()
    off = np.linalg.norm(M-(U*z) @ U.conj().T)/np.linalg.norm(M); assert off > 1e-3
    e1 = eps(s, .3j); s['ah'] = abs(e1-e1.conj().T).max()
    s.update(lam=lam, U=U, z=z, w=w)
    print(f"[{name}] PW {len(s['Ks'][0])}, mesh gap {s['cbm']-s['vbm']:.5f} Ha, min transition {D.min():.5f} Ha")
    print(f"[{name}] f-sum err/wp^2 {s['ferr']:.1e}, 1/w term {comm:.1e} Ha, tail err/wp^2 {abs(tail-z).max()/wp2:.1e}")
    print(f"[{name}] lam {lam.min():.5f}..{lam.max():.5f}, z/wp^2 {z.min()/wp2:.4f}..{z.max()/wp2:.4f}, w {w.min():.5f}..{w.max():.5f} Ha")
    print(f"[{name}] Engel-Farid range {ef[0]:.5f}..{ef[-1]:.5f} Ha, missed f-sum norm fraction {off:.3f}")
    print(f"[{name}] HL: max|Im w2|/|w2| {s['ph']:.2e}, Re w2<0 in {(hl.real < 0).sum()} of {ok.sum()}; max|eps-eps^+|(0.3i Ha) {s['ah']:.1e}")
assert S['cubic']['ph'] < 1e-6 and S['P1']['ph'] > 0.05
assert S['P1']['ah'] < 1e-10 and S['noTR']['ah'] > 1e-4
p = S['P1']
for i in range(5):
    print(f"[P1] mode {i+1}: lam {p['lam'][i]:.5f}, 1-1/lam {1-1/p['lam'][i]:.5f}, z {p['z'][i]:.6f} Ha^2, w {p['w'][i]:.5f} Ha = {p['w'][i]*EV:.3f} eV")
low = solve(V1, {}, 3.5); el = abs((low['B']*low['D']) @ low['B'].conj().T-low['M']).max()/wp2
assert el > 3*p['ferr']; print(f"[P1] f-sum err/wp^2 at cutoff 3.5 b: {el:.1e}")
# symmetry multiplets: M is a scalar inside each degenerate pair
c = S['cubic']; Mu = c['U'].conj().T @ c['M'] @ c['U']
pairs = [i for i in range(NG-1) if abs(c['lam'][i]-c['lam'][i+1]) < 1e-9]
dev = max(max(abs(Mu[i, i+1]), abs(Mu[i, i]-Mu[i+1, i+1])) for i in pairs)/wp2
assert len(pairs) >= 1 and dev < 1e-7
print(f"[cubic] degenerate pairs {len(pairs)}, departure of M from scalar /wp^2 {dev:.1e}")
# static eps from the curvature of the supercell ground-state energy
s = solve(V1, A1, 3.0); e0 = eps(s, 0.); lam, U = modes(e0); h = 5e-5
rng = np.random.default_rng(1); ur = rng.normal(size=NG)+1j*rng.normal(size=NG)
for lab, u in (('top mode', U[:, 0]), ('random u', ur/np.linalg.norm(ur))):
    d2 = 0.
    for j in range(4):
        K = np.vstack([s['Ks'][j+4*m] for m in range(3)]); H0 = ham(K, V1, A1)
        W = local(K, list(zip(qk, vh*u)))
        E = [2*eigvalsh(H0+x*W)[:3].sum() for x in (h, -h, 0.)]; d2 += E[0]+E[1]-2*E[2]
    fd = d2/(2*h*h*Nk*vol); an = (u.conj() @ (I-e0) @ u).real
    assert fd < 0 and abs(fd/an-1) < 5e-4
    print(f"[noTR, 3.0 b] {lab}: energy curvature {fd:.6f}, u+(1-eps)u {an:.6f}")
# explicit RPA poles with 20 conduction bands; weighted-mean form of w_i^2
for name in ('P1', 'noTR'):
    s = S[name]; m = s['band'] <= 20; B, D, sig = s['B'][:, m], s['D'][m], s['sig'][m]
    L = cholesky(np.diag(D)+B.conj().T @ B, lower=True)
    Li = solve_triangular(L, np.eye(len(D)), lower=True)
    mu, Y = eigh((Li*sig) @ Li.conj().T); cn = B @ Li.conj().T @ Y; wn = 1/mu; zz = .4+.2j
    assert abs(np.linalg.inv(eps(s, zz, 20))-I-(cn/(zz*mu-1)) @ cn.conj().T).max() < 1e-9
    lam, U = modes(eps(s, 0., 20)); X = (B*sig) @ B.conj().T
    w2 = dg(U, (B*D) @ B.conj().T+X @ X).real/(1-1/lam); wt = abs(U.conj().T @ cn)**2
    mean = (wt*wn**2).sum(1)/wt.sum(1)
    assert np.allclose(mean, w2, rtol=1e-7, atol=0)
    assert abs(wn).min() >= D.min() and w2.min()**.5 >= abs(wn).min()
    up, dn = wn[wn > 0].min(), -wn[wn < 0].max()
    assert (abs(up-dn) < 1e-9) if name == 'P1' else (abs(up-dn) > 1e-6)
    print(f"[{name}, 20 bands] lowest RPA poles +{up:.6f} -{dn:.6f} Ha; mode 1 w {w2[0]**.5:.6f}, mean {mean[0]**.5:.6f} Ha")
lam1, U1 = modes(eps(p, 0., 1)); un = abs(lam1-1) < 1e-12
assert un.sum() == NG-Nk and dg(U1, p['M']).real[un].min() > 1e-3*wp2
print(f"[P1, 1 band] unscreened modes (lam=1, z>0, w infinite): {un.sum()} of {NG}")
# Jensen inequality on the imaginary axis (moment taken in the same plane-wave basis)
U, lam, z, w = p['U'], p['lam'], p['z'], p['w']; zs = dg(U, p['Msp']).real; w2 = zs/(1-1/lam)
for nu in (.1, .3, 1., 3.):
    ex = dg(U, I-np.linalg.inv(eps(p, 1j*nu))).real; mo = zs/(nu**2+w2)
    assert (mo-ex).min() > -1e-12
    print(f"[P1] nu={nu} Ha, mode 1: 1-eps^-1 model {mo[0]:.6f}, RPA {ex[0]:.6f}")
# correlation self-energy, term of this q, valence state at k+q=(1/3,1/4,1/4), E midgap
E = (p['vbm']+p['cbm'])/2; x = E-p['em']; t = p['t']; g2 = abs(U.conj().T @ t)**2
occ = np.where(np.arange(len(x)) == 0, 1., -1.)
closed = (g2*(z/(2*w))[:, None]/(x[None, :]+occ[None, :]*w[:, None])).sum()
gx, gw = np.polynomial.legendre.leggauss(60); tt = (gx+1)/2; qm = qe = 0.
for nu, wt in zip(.5*tt/(1-tt), gw/2*.5/(1-tt)**2):
    ker = -wt/np.pi*x/(x*x+nu*nu)
    qm += ker @ dg(t, -(U*(z/(nu*nu+w*w))) @ U.conj().T).real
    qe += ker @ dg(t, np.linalg.inv(eps(p, 1j*nu))-I).real
assert abs(qm/closed-1) < 1e-8
print(f"[P1] E midgap {E:.5f} Ha, state energy {p['en']:.5f} Ha")
print(f"[P1] Sigma_c(q term): closed {closed:.7f} Ha, quadrature {qm:.7f} Ha, RPA {qe:.7f} Ha")
print(f"[P1] Sigma_c(q term): model {closed*EV:.5f} eV, RPA {qe*EV:.5f} eV, ratio {closed/qe:.4f}")
# electron gas: dispersion coefficient alpha in w^2 = wp^2 + alpha vF^2 q^2
rs = 2.; kF = (9*np.pi/4)**(1/3)/rs; w2g = 3/rs**3; q = .05*kF
chi = -quad(lambda k: k*np.log(abs((2*k+q)/(2*k-q))), 0, kF, points=[q/2], limit=200)[0]/(np.pi**2*q)
am = (w2g/(1-1/(1-4*np.pi*chi/q**2))-w2g)/(kF*q)**2
kk = (gx+1)*kF/2; De = kk[:, None]*q*gx[None, :]+q*q/2; ww = (gw*kF/2*kk**2)[:, None]*gw[None, :]
f = lambda o: 1-4*np.pi/q**2/(2*np.pi**2)*(ww*2*De/(o*o-De**2)).sum()
ar = (brentq(f, .8*w2g**.5, 1.5*w2g**.5, xtol=1e-14)**2-w2g)/(kF*q)**2
assert abs(am-1/3) < 1e-3 and abs(ar-.6) < 3e-3   # remainder is of relative order q^2
print(f"gas rs={rs}: kF {kF:.5f} 1/bohr, wp {w2g**.5:.5f} Ha, q=0.05 kF, alpha model {am:.4f}, RPA {ar:.4f}")
print("ALL CHECKS PASSED")
```

Output:

```
a=8.0 bohr, N_k=12, q=(1/3,0,0)2pi/a, |q|=0.26180 1/bohr, N_G=24 (|Q|<=1.8 b)
V cubic (Ha): {(1, 0, 0): -0.09, (0, 1, 0): -0.09, (0, 0, 1): -0.09, (1, 1, 0): -0.02, (1, -1, 0): -0.02, (0, 1, 1): -0.02, (0, 1, -1): -0.02, (1, 0, 1): -0.02, (1, 0, -1): -0.02}
V P1 (Ha): {(1, 0, 0): -0.08, (0, 1, 0): -0.09, (0, 0, 1): -0.1, (1, 1, 0): 0.03j, (0, 1, 1): 0.02j, (1, 0, 1): (0.02+0.02j)}
A noTR (a.u.): {(0, 1, 0): (0.05, 0, 0), (0, 0, 1): (0, 0.05j, 0), (1, 0, 0): (0, 0, (0.04+0.03j))}
wp^2=0.049087 Ha^2, wp=0.22156 Ha = 6.029 eV; cutoff |k+g|<=4.5 b
[cubic] PW 384, mesh gap 0.28156 Ha, min transition 0.28156 Ha
[cubic] f-sum err/wp^2 3.5e-06, 1/w term 9.5e-16 Ha, tail err/wp^2 3.6e-05
[cubic] lam 1.00228..2.18964, z/wp^2 0.0801..3.2297, w 0.54019..1.31411 Ha
[cubic] Engel-Farid range 0.42268..1.38681 Ha, missed f-sum norm fraction 0.246
[cubic] HL: max|Im w2|/|w2| 0.00e+00, Re w2<0 in 16 of 576; max|eps-eps^+|(0.3i Ha) 4.4e-15
[P1] PW 384, mesh gap 0.17936 Ha, min transition 0.17961 Ha
[P1] f-sum err/wp^2 7.9e-07, 1/w term 1.4e-15 Ha, tail err/wp^2 1.7e-05
[P1] lam 1.00476..2.95998, z/wp^2 0.1395..2.4488, w 0.42607..1.20184 Ha
[P1] Engel-Farid range 0.29534..1.24325 Ha, missed f-sum norm fraction 0.318
[P1] HL: max|Im w2|/|w2| 9.97e-01, Re w2<0 in 16 of 576; max|eps-eps^+|(0.3i Ha) 2.3e-15
[noTR] PW 384, mesh gap 0.15069 Ha, min transition 0.16209 Ha
[noTR] f-sum err/wp^2 8.8e-07, 1/w term 2.3e-08 Ha, tail err/wp^2 1.7e-05
[noTR] lam 1.00462..2.97491, z/wp^2 0.1365..2.4720, w 0.42754..1.20650 Ha
[noTR] Engel-Farid range 0.30202..1.24814 Ha, missed f-sum norm fraction 0.314
[noTR] HL: max|Im w2|/|w2| 9.94e-01, Re w2<0 in 14 of 576; max|eps-eps^+|(0.3i Ha) 2.0e-02
[P1] mode 1: lam 2.95998, 1-1/lam 0.66216, z 0.120203 Ha^2, w 0.42607 Ha = 11.594 eV
[P1] mode 2: lam 1.73469, 1-1/lam 0.42353, z 0.109707 Ha^2, w 0.50895 Ha = 13.849 eV
[P1] mode 3: lam 1.70461, 1-1/lam 0.41336, z 0.109572 Ha^2, w 0.51486 Ha = 14.010 eV
[P1] mode 4: lam 1.57533, 1-1/lam 0.36521, z 0.114557 Ha^2, w 0.56006 Ha = 15.240 eV
[P1] mode 5: lam 1.25489, 1-1/lam 0.20312, z 0.061530 Ha^2, w 0.55039 Ha = 14.977 eV
[P1] f-sum err/wp^2 at cutoff 3.5 b: 4.9e-04
[cubic] degenerate pairs 5, departure of M from scalar /wp^2 3.9e-15
[noTR, 3.0 b] top mode: energy curvature -1.974632, u+(1-eps)u -1.974638
[noTR, 3.0 b] random u: energy curvature -0.202367, u+(1-eps)u -0.202367
[P1, 20 bands] lowest RPA poles +0.180233 -0.180233 Ha; mode 1 w 0.416597, mean 0.416597 Ha
[noTR, 20 bands] lowest RPA poles +0.174544 -0.163733 Ha; mode 1 w 0.416651, mean 0.416651 Ha
[P1, 1 band] unscreened modes (lam=1, z>0, w infinite): 12 of 24
[P1] nu=0.1 Ha, mode 1: 1-eps^-1 model 0.627588, RPA 0.613271
[P1] nu=0.3 Ha, mode 1: 1-eps^-1 model 0.442685, RPA 0.401312
[P1] nu=1.0 Ha, mode 1: 1-eps^-1 model 0.101735, RPA 0.093690
[P1] nu=3.0 Ha, mode 1: 1-eps^-1 model 0.013092, RPA 0.012865
[P1] E midgap -0.01729 Ha, state energy -0.10723 Ha
[P1] Sigma_c(q term): closed 0.0017553 Ha, quadrature 0.0017553 Ha, RPA 0.0014112 Ha
[P1] Sigma_c(q term): model 0.04776 eV, RPA 0.03840 eV, ratio 1.2439
gas rs=2.0: kF 0.95958 1/bohr, wp 0.61237 Ha, q=0.05 kF, alpha model 0.3334, RPA 0.6010
ALL CHECKS PASSED
```
